# Where Ionic and Electronic Pockels Contributions Cancel in Gallium Arsenide

## Problem

A gallium arsenide film carries a near-infrared probe beam and is driven by a terahertz electric field. The field changes the refractive index seen by the probe through the linear electro-optic, or Pockels, effect. Part of the change comes from electrons that respond directly to the field. The rest comes from the displacement of the gallium and arsenic sublattices against each other, which alters the electronic response.

The Faust-Henry coefficient $C$ is the ratio of the ionic to the electronic part of the Pockels response at low drive frequency, with the crystal clamped so that it cannot strain. Here $C=-0.5$, and the transverse optical frequency is $f_{TO}=8$ THz. At what drive frequency do the two contributions cancel if the lattice vibration is undamped?

## A tempting solution

The sublattices form a driven oscillator with resonance at $f_{TO}$. Below resonance the displacement follows the driving force. Above resonance it moves in opposition to the force. It seems to follow that the ionic contribution supports the electronic one below $f_{TO}$ and opposes it above, so that cancellation has to be sought above $f_{TO}$.

The static ionic part is half as large as the electronic part. An undamped oscillator multiplies its static response by $1/(1-x^2)$, where $x=f/f_{TO}$. Above resonance the size of this factor is $1/(x^2-1)$, and equal sizes require

$$
\frac{0.5}{x^2-1}=1 .
$$

Hence $x^2=1.5$ and $f=8\sqrt{1.5}\ \text{THz}=9.80$ THz.

## The fault

The oscillator argument gives the phase of the displacement correctly. The error is the step from displacement to refractive index. A displacement in phase with the force can either raise or lower the optical susceptibility, depending on how the electrons respond to the changed bond geometry. That sign is contained in $C$, and the solution above used only the magnitude of $C$.

For $C=-0.5$ the two parts already oppose each other in a static field. Passing through the resonance reverses the displacement and makes them support each other. At the proposed frequency $1-x^2=-0.5$, so the ionic part divided by the electronic part is

$$
\frac{C}{1-x^2}=\frac{-0.5}{-0.5}=+1 .
$$

The contributions are equal, but they add. The total is twice the electronic part instead of zero. The value 9.80 THz would answer the question for $C=+0.5$.

## The response with its signs

Let $E$ be the macroscopic electric field inside the crystal and $u$ the relative displacement of the sublattices. The probe photon energy lies below the band gap and far above the lattice vibration energies, so the ions do not follow the optical field itself. They affect the probe by slowly changing its susceptibility $\chi$. To first order in the drive,

$$
\delta\chi=a_E E+a_u u .
$$

The coefficient $a_E$ is the change of susceptibility per unit field with the ions held in place, and $a_u$ is the change per unit displacement at zero field. I take $a_E$ to be independent of the drive frequency over the terahertz range.

The Pockels coefficient $r$ is defined by $\delta(1/n^2)=rE$, with $n$ the refractive index at the probe frequency. Since $n^2=1+\chi$, a small change obeys $\delta(1/n^2)=-\delta\chi/n^4$. Therefore

$$
r=-\frac{1}{n^4}\frac{\delta\chi}{E}.
$$

The factor $-1/n^4$ multiplies both contributions and has no influence on their cancellation. Gallium arsenide has one independent clamped Pockels coefficient because of the symmetry of its zincblende structure, which is cubic and has no inversion centre, so a scalar calculation suffices for the relevant tensor component.

One polar vibration with reduced mass $\mu$, effective charge $e^*$ and damping rate $\gamma$ obeys

$$
\mu\left(\ddot u+\gamma\dot u+\omega_{TO}^2u\right)=e^*E,
\qquad \omega_{TO}=2\pi f_{TO}.
$$

With the time factor $e^{-i\omega t}$, each time derivative becomes multiplication by $-i\omega$. Thus $\ddot u$ becomes $-\omega^2u$ and $\dot u$ becomes $-i\omega u$:

$$
\mu\left(\omega_{TO}^2-\omega^2-i\gamma\omega\right)u=e^*E .
$$

Divide by $\mu\omega_{TO}^2$, and write $x=\omega/\omega_{TO}=f/f_{TO}$ and $g=\gamma/\omega_{TO}$. The displacement is

$$
u=\frac{e^*}{\mu\omega_{TO}^2}\,
\frac{E}{1-x^2-igx}.
$$

At zero frequency the last fraction is $E$. The static ionic change is then $a_ue^*E/(\mu\omega_{TO}^2)$, while the electronic change is $a_EE$. Their ratio is the Faust-Henry coefficient,

$$
C=\frac{a_ue^*}{a_E\mu\omega_{TO}^2}.
$$

If the positive direction of $u$ is reversed, both $a_u$ and $e^*$ change sign and their product does not. The sign of $C$ is therefore independent of that choice.

Substituting $u$ into $\delta\chi$ and dividing by the electronic part gives

$$
F(f)\equiv\frac{\delta\chi}{a_EE}
=1+\frac{C}{1-x^2-igx}.
$$

The total Pockels coefficient is $r=r_eF$, where $r_e$ is its electronic part.

## The cancellation frequency

For an undamped vibration $g=0$. Putting the two terms over a common denominator gives

$$
F=\frac{1-x^2+C}{1-x^2}.
$$

Away from the resonance $x=1$, this vanishes when the numerator does:

$$
x_0^2=1+C,
\qquad
f_0=f_{TO}\sqrt{1+C}.
$$

For the given values,

$$
f_0=8\sqrt{1-0.5}\ \text{THz}
=5.66\ \text{THz},
$$

or 188.7 cm$^{-1}$. Substitution confirms the sign: at this frequency $1-x_0^2=0.5$, so the ionic part is $-0.5/0.5=-1$ times the electronic part. The approach to resonance has doubled the ionic part from its static size, without changing its sign.

As a numerical test, the undamped equation of motion was integrated over a drive period, its periodic solution was found, and the drive frequency was varied until the modulation vanished. For $C=-0.5$ the zero lies at 5.6569 THz, in agreement with the formula. The same procedure with $C=+0.5$ gives 9.7980 THz, the frequency reached by the tempting solution.

### Other values of the coefficient

The formula has a positive real solution for $C>-1$, with $C=0$ excluded. At $C=0$ there is no ionic contribution, and $F=1$ at every frequency.

For $-1<C<0$ the zero lies below $f_{TO}$. When $C$ is small and negative, expanding the square root gives $f_0\approx f_{TO}(1+C/2)$: a weak ionic part must be driven close to resonance before it can match the electronic part. As $C$ approaches $-1$, the zero moves towards zero frequency, because the static contributions already almost cancel.

For $C<-1$ the ionic part is the larger one in a static field. Raising the frequency towards resonance increases it further, so the two cannot match below $f_{TO}$. Above $f_{TO}$ they have the same sign. No real cancellation frequency exists. For $C>0$ the signs are opposite above resonance, and the zero lies there.

## The coefficient across the spectrum

To attach a scale, take a static clamped Pockels coefficient of 1.5 pm/V in magnitude, a rough typical value, and choose its sign as positive. At zero frequency $F=1+C$, so

$$
r_e=\frac{1.5\ \text{pm/V}}{1-0.5}=3.0\ \text{pm/V}.
$$

The static ionic part is $Cr_e=-1.5$ pm/V. The undamped model gives the following values.

| Drive (THz) | Ionic part (pm/V) | Total (pm/V) |
|---:|---:|---:|
| 0 | −1.50 | 1.50 |
| 3 | −1.75 | 1.25 |
| 5 | −2.46 | 0.54 |
| 5.657 | −3.00 | 0.00 |
| 7 | −6.40 | −3.40 |
| 9 | 5.65 | 8.65 |

The total is positive below $f_0$. Between $f_0$ and $f_{TO}$ the ionic part is larger than the electronic part and the total is negative, which means that the index modulation has reversed its phase relative to the internal field. Above $f_{TO}$ both parts are positive. Far above it the ionic term tends to zero and the total approaches $r_e$, within the range where the model's constant electronic term remains valid.

The undamped expression diverges at $f_{TO}$. Values close to that frequency need damping and cannot be read from this table.

## Does screening move the zero?

The ions also polarize the crystal, so the internal field differs from the field applied outside. Let $\varepsilon_s$ and $\varepsilon_\infty$ be the relative permittivities below and above the lattice resonance, and let $S=\varepsilon_s-\varepsilon_\infty$. Without damping,

$$
\varepsilon(f)=\varepsilon_\infty+\frac{S}{1-x^2}.
$$

Suppose that the displacement field $D$ is held fixed in amplitude instead of $E$. Then $E=D/(\varepsilon_0\varepsilon)$, and

$$
\delta\chi=\frac{a_ED}{\varepsilon_0}\frac{F}{\varepsilon}
=\frac{a_ED}{\varepsilon_0}
\frac{1+C-x^2}{\varepsilon_\infty(1-x^2)+S}.
$$

The second form follows on multiplying numerator and denominator by $1-x^2$. The numerator is unchanged, so the zero remains at $f_0$ unless the denominator vanishes there too. At $x_0^2=1+C$ the denominator is $-C\varepsilon_\infty+S$, which is zero only for the positive value $C=S/\varepsilon_\infty$. That exception does not arise here.

With the rough values $\varepsilon_s=12.9$ and $\varepsilon_\infty=10.9$, the permittivity at cancellation is

$$
\varepsilon(f_0)=10.9+\frac{2.0}{0.5}=14.9 .
$$

It is finite and nonzero: screening changes the field strength inside the film but not the cancellation frequency. Integrating the motion at fixed $D$ again places the zero at 5.6569 THz.

## What damping leaves behind

With damping, the ionic part is no longer exactly opposite in phase to the electronic part. At $f_0$, where $1-x_0^2=-C$,

$$
F(f_0)=1+\frac{C}{-C-igx_0}
=\frac{-igx_0}{-C-igx_0}
=\frac{igx_0}{C+igx_0}.
$$

Taking the magnitude gives

$$
|F(f_0)|=\frac{gx_0}{\sqrt{C^2+g^2x_0^2}} .
$$

A rough room-temperature linewidth at the resonance is $\gamma/2\pi=0.07$ THz. The damping at 5.66 THz can differ from this, and the remainder changes nearly in proportion to it. If the same value is assumed at both frequencies, $g=0.07/8=0.00875$ and $gx_0=0.0062$. The remainder is 1.2% of the electronic part, or 0.037 pm/V. Relative to the static total, which is only half the electronic part, it is 2.5%.

The smallest magnitude occurs slightly away from $f_0$. To find the displacement, write $x^2=x_0^2+\delta$. The squared magnitude is

$$
|F|^2=
\frac{\delta^2+g^2(x_0^2+\delta)}
{(C+\delta)^2+g^2(x_0^2+\delta)} .
$$

For weak damping the minimum has $\delta$ of order $g^2$. Expanding the denominator and keeping the terms that fix $\delta$ at this order gives

$$
C^2|F|^2\approx
\text{constant}+\delta^2+g^2\delta-\frac{2g^2x_0^2}{C}\delta .
$$

Setting the derivative with respect to $\delta$ to zero yields

$$
\delta=g^2\left(\frac{1+C}{C}-\frac12\right)=-1.5g^2
$$

for $C=-0.5$. Since $\delta\approx2x_0(f-f_0)/f_{TO}$, the frequency displacement is $-1.5g^2f_{TO}/(2x_0)$, or about $-0.65$ GHz. Direct minimization of the damped response gives the same value. It is negligible beside the linewidth of 70 GHz.

The remainder also sets how closely the drive must be tuned. Near $f_0$ the undamped response is $F\approx\delta/C$. Its magnitude equals the damping remainder, $gx_0/|C|$, when $|\delta|=gx_0$. Using $|\delta|\approx2x_0|f-f_0|/f_{TO}$ gives

$$
|f-f_0|\approx\frac{gf_{TO}}2
=\frac12\frac{\gamma}{2\pi}
=0.035\ \text{THz}.
$$

To leading order in weak damping, tuning much closer than half a linewidth brings little further reduction.

## A real film

Consider a semi-insulating gallium arsenide film 10 µm thick at room temperature, probed at 1550 nm. The values $C=-0.5$ and $f_{TO}=8$ THz are in the usual range for this material, but neither is known without error. With $f_{TO}$ held at 8 THz, changing $C$ to $-0.55$ or $-0.45$ moves the cancellation to 5.37 or 5.93 THz. With $C$ held fixed, raising $f_{TO}$ by 0.1 THz raises the cancellation frequency by 0.07 THz. For an uncertainty of 0.05 in $C$, a realistic statement is therefore about 5.7 THz, uncertain by about 0.3 THz. Real films break the assumption of zero damping, but for the linewidth used here this fills in the zero much more than it moves it.

The electronic part also varies somewhat with drive frequency. A rough measure is the drive quantum, 23.4 meV, divided by the distance of the 0.80 eV probe photon from the roughly 1.42 eV gap. This ratio is 3.8%. If the electronic part grew by that share while the ionic part stayed fixed, the zero would rise by 0.10 THz. This is an estimate of scale, not a calculated correction, and it probably overstates the shift. To first order in the drive quantum, the changes at the upper and lower sidebands of the probe have opposite signs and largely cancel in the phase modulation.

Acoustic strain was omitted. For a rough sound speed of 4800 m/s, the fundamental thickness resonance of a free film is $4800/(2\times10^{-5})$ Hz, or 0.24 GHz. The cancellation frequency is more than twenty thousand times higher, which supports the use of clamped coefficients; the small remaining strain response has not been calculated. A doped film would need a further term for the index change caused by free carriers.

Propagation can produce a different kind of null. The drive has refractive index $\sqrt{14.9}=3.86$ at $f_0$, whereas the probe pulse travels with a group index of roughly 3.50. For a single forward drive wave without absorption, the pulse sees a phase that changes with depth $z$ as $kz$, where $k=2\pi f_0(3.86-3.50)/c$. The average of $e^{ikz}$ over thickness $L$ first vanishes when $kL=2\pi$, hence at

$$
L=\frac{c}{f_0(3.86-3.50)}\approx150\ \mu\text{m}.
$$

This length is sensitive to the small difference between the two indices: a group index of 3.53 instead of 3.50 would make it about 160 µm. In a film of the matching thickness, the signal from this idealized wave would vanish even if the material response did not. In the 10 µm film, mismatch and absorption together reduce the average field of the forward wave by only about 1%, so they do not imitate the cancellation. Reflections of the drive at the film's faces are left out of this estimate. In a thicker film, comparing two thicknesses separates the effects: the material zero stays at the same frequency, while the mismatch null moves.

The numerical output below lists the values used here.

## Numbers as computed

```
Faust-Henry coefficient C: -0.50 (no unit)
transverse optical frequency: 8.00 THz
cancellation frequency, formula: 5.6569 THz
cancellation frequency, equation of motion: 5.6569 THz
same, at fixed displacement field: 5.6569 THz
cancellation frequency as wavenumber: 188.7 cm^-1
zero from equation of motion for C = -0.7: 4.3818 THz
zero from equation of motion for C = -0.3: 6.6933 THz
zero from equation of motion for C = 0.5: 9.7980 THz
static clamped Pockels coefficient (rough): 1.50 pm/V
undamped Pockels coefficients: electronic, ionic, total
  0.000 THz: 3.00, -1.50, 1.50 pm/V
  3.000 THz: 3.00, -1.75, 1.25 pm/V
  5.000 THz: 3.00, -2.46, 0.54 pm/V
  5.657 THz: 3.00, -3.00, -0.00 pm/V
  7.000 THz: 3.00, -6.40, -3.40 pm/V
  9.000 THz: 3.00, 5.65, 8.65 pm/V
static permittivity (rough): 12.9 (no unit)
high-frequency permittivity (rough): 10.9 (no unit)
undamped permittivity at cancellation: 14.90 (no unit)
phonon linewidth gamma/(2 pi) (rough): 0.070 THz
damped remainder / electronic part: 1.24 %
damped remainder: 0.0371 pm/V
damped remainder / static total: 2.47 %
shift of damped minimum from f0: -0.650 GHz
cancellation frequency if C = -0.55: 5.367 THz
cancellation frequency if C = -0.45: 5.933 THz
shift if f_TO rises by 0.1 THz: 0.071 THz
drive quantum at cancellation: 23.39 meV
probe wavelength: 1550 nm
probe photon energy: 0.800 eV
band gap (rough): 1.42 eV
drive quantum / distance of probe from gap: 3.77 %
shift if electronic part grew by that share: 0.102 THz
film thickness: 10.0 um
sound speed (rough): 4800 m/s
acoustic thickness resonance: 0.240 GHz
optical group index (rough): 3.50 (no unit)
drive refractive index at cancellation: 3.860 (no unit)
drive power absorption at cancellation: 15.2 cm^-1
film factor, mismatch and absorption: 0.9887 (no unit)
film thickness of first mismatch null: 147.2 um
```
